# Mexican-hat surface and pseudorotation of a Jahn–Teller defect: a numerical check

```python
"""
Linear E x e Jahn-Teller problem: an orbital doublet coupled to a mode (x,y).
Result under test: the lower sheet is a Mexican hat with a circular trough;
the electronic sign change makes j half-odd, so the ground level is a doublet.

Dimensionless form (energy in hbar*omega, length in sqrt(hbar/(M*omega))):
 H = (px^2+py^2+x^2+y^2)/2 + k*(x*sz+y*sx)
     + (g/2)*((x^2-y^2)*sz - 2*x*y*sx)
k: linear coupling, k^2/2 = E_JT/(hbar*omega), trough radius = k.
g: quadratic coupling (zero in the linear model), causing threefold warping.
j: eigenvalue of L + sy/2.  p, q: reduction factors of sy and sz.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar

SZ = np.array([[1.0, 0.0], [0.0, -1.0]])
SX = np.array([[0.0, 1.0], [1.0, 0.0]])

# Rough model inputs
hw = 0.04                 # eV
ejt = 0.20                # eV
mass_u = 28.0             # u
barrier = 0.06            # eV
strain = 1.0e-4
strain_coupling = 5.0     # eV per unit strain
spin_orbit = 0.01         # eV, generous bare splitting
silicon_gap = 1.1         # eV
temperature = 300.0       # K

k = np.sqrt(2 * ejt / hw)
ratio = barrier / ejt
g = (np.sqrt(1 + ratio**2) - 1) / ratio
mass = mass_u * const.atomic_mass
omega = hw * const.e / const.hbar
stiffness = mass * omega**2 * 1e-20 / const.e       # eV/angstrom^2
force = np.sqrt(2 * ejt * stiffness)                # eV/angstrom
quadratic = g * stiffness / 2                       # eV/angstrom^2
radius = force / stiffness                          # angstrom
rotor = hw**2 / (4 * ejt)                           # eV


def electronic(x, y, linear, quad):
    """Electronic coupling matrix at nuclear position (x,y)."""
    return (linear * (x * SZ + y * SX)
            + quad * ((x*x - y*y) * SZ - 2*x*y * SX))


def radial_minimum(angle, quad):
    """Numerical minimum of the lower sheet along one direction."""
    def energy(r):
        matrix = electronic(r*np.cos(angle), r*np.sin(angle), force, quad)
        return stiffness*r*r/2 + np.linalg.eigvalsh(matrix)[0]
    best = minimize_scalar(energy, bounds=(0.01, 1.0), method="bounded",
                           options={"xatol": 1e-10})
    return best.x, best.fun


# Surface: numerical minimization against the closed forms
angles = np.linspace(0, 2*np.pi/3, 13)
linear_minima = np.array([radial_minimum(a, 0.0) for a in angles])
assert np.allclose(linear_minima[:, 0], radius, atol=2e-6)
assert np.allclose(linear_minima[:, 1], -ejt, atol=1e-9)
r_num = linear_minima[0, 0]
vertical_gap = np.ptp(np.linalg.eigvalsh(electronic(r_num, 0, force, 0)))
assert abs(vertical_gap - 4*ejt) < 1e-5
warped_minima = np.array([radial_minimum(a, quadratic)[1] for a in angles])
barrier_num = np.ptp(warped_minima)
assert abs(barrier_num - barrier) < 1e-8
rotor_si = const.hbar**2 / (2*mass*(r_num*1e-10)**2) / const.e
assert abs(rotor_si/rotor - 1) < 1e-4


# Geometric phase: gauge-independent product of overlaps around a loop
def loop_sign(center, loop_radius, quad):
    phi = np.linspace(0, 2*np.pi, 1200, endpoint=False)
    states = np.array([np.linalg.eigh(electronic(
        center + loop_radius*np.cos(a), loop_radius*np.sin(a),
        k, quad))[1][:, 0] for a in phi])
    overlaps = np.sum(states * np.roll(states, -1, axis=0), axis=1)
    assert np.min(np.abs(overlaps)) > 0.9
    return int(np.prod(np.sign(overlaps)))


sign_inside = loop_sign(0.0, k, 0.0)
sign_outside = loop_sign(3*k, k, 0.0)
sign_warped = loop_sign(0.0, k, g/2)
sign_far = loop_sign(0.0, 3*k/g, g/2)
assert (sign_inside, sign_outside) == (-1, 1)
assert (sign_warped, sign_far) == (-1, 1)


# Ring: keep or remove only the sign of the electronic overlaps
def ring_levels(keep_phase, barrier_reduced):
    n = 600
    step = 2*np.pi/n
    phi = np.arange(n)*step
    states = np.array([np.linalg.eigh(electronic(
        k*np.cos(a), k*np.sin(a), k, 0))[1][:, 0] for a in phi])
    states *= np.random.default_rng(4).choice([-1, 1], size=n)[:, None]
    overlap = np.sum(states * np.roll(states, -1, axis=0), axis=1)
    if not keep_phase:
        overlap = np.abs(overlap)
    matrix = np.diag(1/(k*step)**2 - barrier_reduced*np.cos(3*phi)/2)
    for i in range(n):
        m = (i+1) % n
        matrix[i, m] = matrix[m, i] = -overlap[i]/(2*(k*step)**2)
    return eigh(matrix, eigvals_only=True, subset_by_index=[0, 4])


ring_phase = ring_levels(True, 0.0)
ring_plain = ring_levels(False, 0.0)
unit = 1/(2*k*k)
assert np.allclose(ring_phase[:4]/unit, [0.5, 0.5, 2.5, 2.5], atol=1e-3)
assert np.allclose(ring_plain[:3]/unit, [0.25, 1.25, 1.25], atol=1e-3)
ring_warp = ring_levels(True, barrier/hw)
ring_warp_plain = ring_levels(False, barrier/hw)
assert ring_warp[1]-ring_warp[0] < 1e-8
assert ring_warp[2]-ring_warp[1] > 1e-5
assert ring_warp_plain[1]-ring_warp_plain[0] > 1e-5
assert ring_warp_plain[2]-ring_warp_plain[1] < 1e-8


# Exact levels from the Cartesian definition in an oscillator basis
def cartesian(linear, quad_g, cutoff, sz_field=0.0):
    ladder = np.diag(np.sqrt(np.arange(1, cutoff+3)), 1)
    position = (ladder + ladder.T)/np.sqrt(2)
    square = (position @ position)[:cutoff+1, :cutoff+1]
    position = position[:cutoff+1, :cutoff+1]
    identity = np.eye(cutoff+1)
    nx, ny = np.indices((cutoff+1, cutoff+1))
    quanta = (nx+ny).ravel()
    keep = np.flatnonzero(quanta <= cutoff)

    def select(a, b):
        return np.kron(a, b)[np.ix_(keep, keep)]

    x, y = select(position, identity), select(identity, position)
    x2_y2 = select(square, identity) - select(identity, square)
    xy = select(position, position)
    along_z = linear*x + quad_g*x2_y2/2 + sz_field*np.eye(len(keep))
    along_x = linear*y - quad_g*xy
    matrix = (np.kron(np.eye(2), np.diag(quanta[keep]+1.0))
              + np.kron(SZ, along_z) + np.kron(SX, along_x))
    return eigh(matrix, subset_by_index=[0, 5])


def reductions(vectors):
    """Factors p and q from the two ground-state vectors."""
    half = len(vectors)//2
    up, down = vectors[:half, :2], vectors[half:, :2]
    p_value = abs(up[:, 0] @ down[:, 1] - down[:, 0] @ up[:, 1])
    q_value = np.max(np.linalg.eigvalsh(up.T @ up - down.T @ down))
    return p_value, q_value


# Exact levels by angular-momentum sector: a tridiagonal matrix
def sector(j, linear, size=500):
    l0 = int(round(j-0.5))
    i = np.arange(size-1)
    off = linear*np.sqrt(np.where(i % 2 == 0, l0+1+i//2, (i+1)//2))
    return eigh_tridiagonal(l0+1.0+np.arange(size), off,
                            select="i", select_range=(0, 1))


levels, vectors = cartesian(k, 0.0, 36)
sectors = [sector(j, k) for j in (0.5, 1.5, 2.5)]
exact = np.array([s[0][0] for s in sectors])
assert np.allclose(levels, np.repeat(exact, 2), atol=1e-7)
p, q = reductions(vectors)
weights = sectors[0][1][:, 0]**2
assert abs(p - (weights[::2].sum()-weights[1::2].sum())) < 1e-6
assert abs(q - (1+p)/2) < 1e-6

# Ground sector at weak, intermediate and strong coupling
for coupling in (0.0, 0.1, 0.5, 1.0, 2.0, 4.0, 7.0):
    lowest = [sector(j, coupling)[0] for j in (0.5, 1.5, 2.5, 3.5)]
    assert all(b[0] > a[0]+1e-4 for a, b in zip(lowest, lowest[1:]))
    assert lowest[0][1] > lowest[0][0]+1e-4
weak = cartesian(0.5, 0.0, 18)[0]
assert weak[1]-weak[0] < 1e-9 and weak[2]-weak[1] > 0.1

# Strong-coupling spacing, including its first correction
k_large = np.sqrt(200.0)
large_spacing = sector(1.5, k_large)[0][0]-sector(0.5, k_large)[0][0]
correction = (large_spacing*k_large**2-1)*k_large**2
assert abs(correction-1.5) < 0.03


# One-sheet radial equation, half-odd j against integer j
def one_sheet(j):
    n, end = 3000, k+7
    h = end/(n+1)
    r = h*np.arange(1, n+1)
    diagonal = 1/h**2 + j*j/(2*r*r) + r*r/2-k*r
    return eigh_tridiagonal(diagonal, np.full(n-1, -0.5/h**2),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


sheet = np.array([one_sheet(j) for j in (0.5, 1.5, 2.5)])
sheet_zero = one_sheet(0.0)
assert np.max(np.abs(sheet-exact)) < 2e-3
assert exact[0]-sheet_zero > 0.01

# Effects outside the linear model
warped, warped_vectors = cartesian(k, g, 36)
warped_small = cartesian(k, g, 30)[0]
assert np.max(np.abs(warped[:3]-warped_small[:3])) < 1e-7
assert warped[1]-warped[0] < 1e-8
assert warped[2]-warped[1] > 1e-5
p_warp, q_warp = reductions(warped_vectors)
bare_strain = strain*strain_coupling
strained, strained_vectors = cartesian(k, g, 36, bare_strain/(2*hw))
half = len(strained_vectors)//2
polarization = (np.sum(strained_vectors[:half, 0]**2)
                - np.sum(strained_vectors[half:, 0]**2))
thermal = const.k*temperature/const.e
spacing = (exact[1]-exact[0])*hw
tunnel = (warped[2]-warped[0])*hw
wavenumber = const.e/(const.h*const.c*100)
trough = np.array([-ejt+hw/2+j*j*rotor for j in (0.5, 1.5, 2.5)])


def show(label, value, unit_name="", fmt=".6f"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


show("Input vibrational quantum", hw, "eV", ".3f")
show("Input Jahn-Teller energy", ejt, "eV", ".3f")
show("Input effective mass", mass_u, "u", ".1f")
show("Dimensionless coupling k", k)
show("Force constant", stiffness, "eV/angstrom^2", ".4f")
show("Linear coupling F", force, "eV/angstrom", ".4f")
show("Trough radius, numerical", r_num, "angstrom", ".5f")
show("Trough energy, numerical", linear_minima[0, 1], "eV")
show("Vertical gap at trough", vertical_gap, "eV", ".4f")
show("Rotor constant", rotor, "eV")
show("Loop sign around central cone", sign_inside, fmt="d")
show("Loop sign without a cone", sign_outside, fmt="d")
show("Loop sign around all four cones", sign_far, fmt="d")
for j, e_exact, e_trough in zip(("1/2", "3/2", "5/2"), exact*hw, trough):
    show(f"Exact level |j|={j}", e_exact, "eV")
    show(f"Trough estimate |j|={j}", e_trough, "eV")
show("Ground pair splitting, Cartesian", (levels[1]-levels[0])*hw,
     "eV", ".1e")
show("Exact first spacing", spacing, "eV")
show("Exact first spacing, converted", spacing*wavenumber, "cm^-1", ".2f")
show("Leading first spacing", 2*rotor, "eV")
show("Corrected first spacing", 2*rotor*(1+1.5/k**2), "eV")
show("Large-k correction coefficient", correction, fmt=".4f")
show("One-sheet j=1/2 level", sheet[0]*hw, "eV")
show("One-sheet level with phase removed", sheet_zero*hw, "eV")
print("Ring levels/rotor, phase kept:", np.round(ring_phase[:4]/unit, 3))
print("Ring levels/rotor, phase removed:", np.round(ring_plain[:3]/unit, 3))
show("Linear reduction factor p", p)
show("Linear reduction factor q", q)
show("Input warping barrier", barrier, "eV", ".3f")
show("Warping parameter g", g)
show("Quadratic coupling G", quadratic, "eV/angstrom^2", ".4f")
show("Numerical warping barrier", barrier_num, "eV")
show("Warped doublet-singlet gap", tunnel, "eV", ".4e")
show("Rigid-ring doublet-singlet gap",
     (ring_warp[2]-ring_warp[0])*hw, "eV", ".4e")
show("Warped reduction factor p", p_warp, fmt=".4e")
show("Warped reduction factor q", q_warp)
show("Input residual strain", strain, fmt=".1e")
show("Input strain coupling", strain_coupling, "eV", ".1f")
show("Bare strain splitting", bare_strain, "eV", ".4e")
show("Strained level 2 above ground", (strained[1]-strained[0])*hw,
     "eV", ".4e")
show("Strained level 3 above ground", (strained[2]-strained[0])*hw,
     "eV", ".4e")
show("Strained ground <sz>", polarization, fmt=".4f")
show("Input bare spin-orbit splitting", spin_orbit, "eV", ".3f")
show("Reduced spin-orbit splitting", spin_orbit*p_warp, "eV", ".4e")
show("Input temperature", temperature, "K", ".0f")
show("Thermal energy", thermal, "eV")
show("Thermal energy / linear spacing", thermal/spacing, fmt=".2f")
show("Input rough silicon band gap", silicon_gap, "eV", ".1f")
show("Vertical gap / silicon band gap", vertical_gap/silicon_gap, fmt=".3f")
print("checks complete")
```

Running it gives:

```
Input vibrational quantum: 0.040 eV
Input Jahn-Teller energy: 0.200 eV
Input effective mass: 28.0 u
Dimensionless coupling k: 3.162278
Force constant: 10.7173 eV/angstrom^2
Linear coupling F: 2.0705 eV/angstrom
Trough radius, numerical: 0.19319 angstrom
Trough energy, numerical: -0.200000 eV
Vertical gap at trough: 0.8000 eV
Rotor constant: 0.002000 eV
Loop sign around central cone: -1
Loop sign without a cone: 1
Loop sign around all four cones: 1
Exact level |j|=1/2: -0.179400 eV
Trough estimate |j|=1/2: -0.179500 eV
Exact level |j|=3/2: -0.174819 eV
Trough estimate |j|=3/2: -0.175500 eV
Exact level |j|=5/2: -0.166416 eV
Trough estimate |j|=5/2: -0.167500 eV
Ground pair splitting, Cartesian: 0.0e+00 eV
Exact first spacing: 0.004581 eV
Exact first spacing, converted: 36.95 cm^-1
Leading first spacing: 0.004000 eV
Corrected first spacing: 0.004600 eV
Large-k correction coefficient: 1.5048
One-sheet j=1/2 level: -0.179394 eV
One-sheet level with phase removed: -0.179997 eV
Ring levels/rotor, phase kept: [0.5 0.5 2.5 2.5]
Ring levels/rotor, phase removed: [0.25 1.25 1.25]
Linear reduction factor p: 0.003698
Linear reduction factor q: 0.501849
Input warping barrier: 0.060 eV
Warping parameter g: 0.146769
Quadratic coupling G: 0.7865 eV/angstrom^2
Numerical warping barrier: 0.060000 eV
Warped doublet-singlet gap: 1.1422e-04 eV
Rigid-ring doublet-singlet gap: 1.2490e-04 eV
Warped reduction factor p: 2.3239e-04
Warped reduction factor q: 0.492479
Input residual strain: 1.0e-04
Input strain coupling: 5.0 eV
Bare strain splitting: 5.0000e-04 eV
Strained level 2 above ground: 3.3757e-04 eV
Strained level 3 above ground: 4.2010e-04 eV
Strained ground <sz>: -0.9576
Input bare spin-orbit splitting: 0.010 eV
Reduced spin-orbit splitting: 2.3239e-06 eV
Input temperature: 300 K
Thermal energy: 0.025852 eV
Thermal energy / linear spacing: 5.64
Input rough silicon band gap: 1.1 eV
Vertical gap / silicon band gap: 0.727
checks complete
```
